# Lowest Level of a Square Hard-Wall Wire Compared with a Film: verification in Python

```python
# Result under test: the lowest level of a square hard-wall wire of side a is
#   E_wire = hbar^2 pi^2 / (m a^2) = 2 E_film,
# where E_film = hbar^2 pi^2 / (2 m a^2) is the lowest subband edge of a
# hard-wall film of thickness a with the same effective mass m.
# Axes: x along the wire (free), y across the width, z across the thickness.
# Energies are in meV above the bulk band edge, lengths in nm, and masses
# in units of the free-electron mass. Free motion is left out.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

# hbar^2 / (2 m0) in meV nm^2
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e18


def film_formula(thickness, mass):
    return KINETIC * np.pi**2 / (mass * thickness**2)


def line_operator(length, mass, intervals, periodic=False):
    """Finite-difference kinetic energy on a line."""
    points = intervals if periodic else intervals - 1
    scale = KINETIC / mass * (intervals / length)**2
    matrix = diags([-1.0, 2.0, -1.0], [-1, 0, 1],
                   shape=(points, points)).tolil()
    if periodic:
        matrix[0, points - 1] = -1.0
        matrix[points - 1, 0] = -1.0
    return (scale * matrix).tocsc()


def solve_section(width, thickness, mass_y, mass_z, intervals,
                  open_sides=False, count=1):
    """Lowest levels on the y-z section and the y share of the ground energy."""
    along_y = line_operator(width, mass_y, intervals, open_sides)
    along_z = line_operator(thickness, mass_z, intervals)
    part_y = kron(along_y, identity(along_z.shape[0])).tocsc()
    part_z = kron(identity(along_y.shape[0]), along_z).tocsc()
    values, vectors = eigsh((part_y + part_z).tocsc(), k=count, sigma=0.0)
    order = np.argsort(values)
    ground = vectors[:, order[0]]
    share_y = ground @ (part_y @ ground) / values[order[0]]
    return values[order], share_y


def section_levels(*arguments, **options):
    """Levels with the leading squared-spacing error removed."""
    coarse, _ = solve_section(*arguments, 40, **options)
    fine, share_y = solve_section(*arguments, 80, **options)
    return (4 * fine - coarse) / 3, share_y


def film_levels(thickness, mass):
    coarse, fine = [np.linalg.eigvalsh(
        line_operator(thickness, mass, n).toarray())[:2] for n in (40, 80)]
    return (4 * fine - coarse) / 3


# Symbolic check of the product state: equation, walls, normalization
y, z = sp.symbols("y z", real=True)
a, m, hbar = sp.symbols("a m hbar", positive=True)
p, q = sp.symbols("p q", integer=True, positive=True)
state = 2 / a * sp.sin(p * sp.pi * y / a) * sp.sin(q * sp.pi * z / a)
energy = hbar**2 * sp.pi**2 * (p**2 + q**2) / (2 * m * a**2)
residual = (-hbar**2 / (2 * m) * (sp.diff(state, y, 2) + sp.diff(state, z, 2))
            - energy * state)
assert sp.simplify(residual) == 0
for variable in (y, z):
    for wall in (0, a):
        assert sp.simplify(state.subs(variable, wall)) == 0
ground_state = state.subs({p: 1, q: 1})
norm = sp.integrate(sp.integrate(ground_state**2, (y, 0, a)), (z, 0, a))
assert sp.simplify(norm - 1) == 0

# Model parameters
side = 5.0
mass = 0.2
wide = 3 * side
heavy_mass = 0.8

# Values from the derived formulas
e_film = film_formula(side, mass)
e_wire = 2 * e_film
e_rectangle = e_film * (1 + (side / wide)**2)
matching_thickness = side / np.sqrt(2)
e_film_heavy = film_formula(side, heavy_mass)
e_wire_unequal = e_film_heavy * (1 + heavy_mass / mass)

# Values from diagonalization
film_numeric = film_levels(side, mass)
wire_numeric, share_y = section_levels(side, side, mass, mass, count=3)
open_numeric, _ = section_levels(side, side, mass, mass, open_sides=True)
rectangle_numeric, _ = section_levels(wide, side, mass, mass)
unequal_numeric, unequal_share_y = section_levels(side, side, mass, heavy_mass)
heavy_film_numeric = film_levels(side, heavy_mass)
matching_numeric = film_levels(matching_thickness, mass)

# The remaining grid error is of fourth order in the spacing: below 1e-6
# for ground levels and below 1e-5 for second levels.
assert np.isclose(film_numeric[0], e_film, rtol=1e-6)
assert np.isclose(open_numeric[0], e_film, rtol=1e-6)
assert np.isclose(wire_numeric[0], e_wire, rtol=1e-6)
assert np.isclose(film_numeric[1], 4 * e_film, rtol=1e-5)
assert np.isclose(wire_numeric[1], 5 * e_film, rtol=1e-5)
film_gap = film_numeric[1] - film_numeric[0]
wire_gap = wire_numeric[1] - wire_numeric[0]
assert np.isclose(film_gap, 3 * e_film, rtol=1e-5)
assert np.isclose(wire_gap, 3 * e_film, rtol=1e-5)
assert np.isclose(share_y, 0.5, atol=1e-6)
assert np.isclose(rectangle_numeric[0], e_rectangle, rtol=1e-6)
assert np.isclose(matching_numeric[0], wire_numeric[0], rtol=1e-6)
assert np.isclose(heavy_film_numeric[0], e_film_heavy, rtol=1e-6)
assert np.isclose(unequal_numeric[0], e_wire_unequal, rtol=1e-6)
assert np.isclose(unequal_share_y, heavy_mass / (mass + heavy_mass), atol=1e-6)

print(f"hbar^2/(2 m0): {KINETIC:.3f} meV nm^2")
print(f"side of wire and thickness of film: {side:.1f} nm")
print(f"effective mass: {mass:.1f} m0")
print(f"film, first level, formula: {e_film:.2f} meV")
print(f"film, first level, diagonalization: {film_numeric[0]:.2f} meV")
print(f"wire, first level, formula: {e_wire:.2f} meV")
print(f"wire, first level, diagonalization: {wire_numeric[0]:.2f} meV")
print(f"wire, first level, converted: {e_wire / 1e3:.4f} eV")
print(f"ratio wire/film, diagonalization: "
      f"{wire_numeric[0] / film_numeric[0]:.5f} (no unit)")
print(f"extra energy of wire over film: {e_wire - e_film:.2f} meV")
print(f"share of wire energy from y: {share_y:.4f} (no unit)")
print(f"film, second level: {4 * e_film:.2f} meV")
print(f"wire, second level: {5 * e_film:.2f} meV")
print(f"first-to-second distance, film, diagonalization: {film_gap:.2f} meV")
print(f"first-to-second distance, wire, diagonalization: {wire_gap:.2f} meV")
print(f"film thickness matching the wire: {matching_thickness:.3f} nm")
print(f"rectangular wire, width: {wide:.1f} nm")
print(f"rectangular wire, first level: {e_rectangle:.2f} meV")
print(f"rectangular wire/film ratio: {e_rectangle / e_film:.4f} (no unit)")
print(f"unequal masses, m_y: {mass:.1f} m0")
print(f"unequal masses, m_z: {heavy_mass:.1f} m0")
print(f"unequal masses, film confined along z: {e_film_heavy:.2f} meV")
print(f"unequal masses, wire: {e_wire_unequal:.2f} meV")
print(f"unequal masses, ratio wire/film, diagonalization: "
      f"{unequal_numeric[0] / heavy_film_numeric[0]:.4f} (no unit)")
print(f"unequal masses, share of wire energy from y: "
      f"{unequal_share_y:.4f} (no unit)")
print("checks complete")
```

Printed output:

```
hbar^2/(2 m0): 38.100 meV nm^2
side of wire and thickness of film: 5.0 nm
effective mass: 0.2 m0
film, first level, formula: 75.21 meV
film, first level, diagonalization: 75.21 meV
wire, first level, formula: 150.41 meV
wire, first level, diagonalization: 150.41 meV
wire, first level, converted: 0.1504 eV
ratio wire/film, diagonalization: 2.00000 (no unit)
extra energy of wire over film: 75.21 meV
share of wire energy from y: 0.5000 (no unit)
film, second level: 300.82 meV
wire, second level: 376.03 meV
first-to-second distance, film, diagonalization: 225.62 meV
first-to-second distance, wire, diagonalization: 225.62 meV
film thickness matching the wire: 3.536 nm
rectangular wire, width: 15.0 nm
rectangular wire, first level: 83.56 meV
rectangular wire/film ratio: 1.1111 (no unit)
unequal masses, m_y: 0.2 m0
unequal masses, m_z: 0.8 m0
unequal masses, film confined along z: 18.80 meV
unequal masses, wire: 94.01 meV
unequal masses, ratio wire/film, diagonalization: 5.0000 (no unit)
unequal masses, share of wire energy from y: 0.8000 (no unit)
checks complete
```
